# Equal recombination rates do not make electron and hole lifetimes equal

**Q.** I have a uniformly illuminated piece of silicon with one kind of recombination centre. In steady state, electrons and holes must disappear at the same rate. The material therefore has one recombination lifetime, shared by both carriers. What could be wrong with that?

**A.** The first claim is right, but the second does not follow from it. Let $\Delta n=n-n_0$ and $\Delta p=p-p_0$ be the excess free densities over equilibrium, and let $U$ be the common net recombination rate. The steady-state lifetimes are

$$\tau_n=\frac{\Delta n}{U},\qquad \tau_p=\frac{\Delta p}{U}.$$

Equal rates make the denominators equal. Equal lifetimes also need $\Delta n=\Delta p$.

**Q.** Neutrality gives me that. Light creates carriers in pairs, and the material stays neutral.

**A.** Neutrality counts all charge, including charge on the traps. Let the trap density be $N_t$ and let $f$ be the fraction of traps holding the electron, with equilibrium value $f_0$. If the dopant charge is fixed, the changes in charge must cancel:

$$\Delta p-\Delta n-N_t(f-f_0)=0 .$$

This holds for donor-like and acceptor-like traps, since either becomes more negative by one elementary charge when it gains an electron. Dividing by $U$ gives

$$\tau_p-\tau_n=\frac{N_t(f-f_0)}{U}. \tag{1}$$

**Q.** But in steady state the trap occupancy is constant. Doesn't that remove the right-hand side?

**A.** Constant in time does not mean equal to its equilibrium value. Take nondegenerate carriers, no current, no other recombination channel, and constant capture coefficients $c_n$ and $c_p$. The net capture rates, capture minus emission, are

$$R_n=c_nN_t[n(1-f)-n_1f],\qquad R_p=c_pN_t[pf-p_1(1-f)].$$

Here $n_1$ and $p_1$ are the free densities that would exist with the Fermi level at the trap level, with any trap degeneracy absorbed in that level, so $n_1p_1=n_0p_0=n_i^2$. Both rates vanish in equilibrium, hence

$$f_0=\frac{n_0}{n_0+n_1}=\frac{p_1}{p_0+p_1}.$$

The trapped density obeys $N_t\,df/dt=R_n-R_p$. A steady state requires $R_n=R_p$, and for pair generation at rate $G$ both equal $U=G$. Nothing there requires $f=f_0$.

**Q.** Could $f$ nevertheless return to $f_0$ once all the equations are solved?

**A.** Only under one condition, which can be found without approximation. Solve $R_n=G$ for $n$ and $R_p=G$ for $p$:

$$n(f)=\frac{G/(c_nN_t)+n_1f}{1-f},\qquad p(f)=\frac{G/(c_pN_t)+p_1(1-f)}{f}.$$

As $f$ goes from 0 to 1, $n(f)$ rises to infinity and $p(f)$ falls from infinity. Neutrality reads

$$H(f)\equiv p(f)-n(f)-N_tf=p_0-n_0-N_tf_0 .$$

Since $H$ falls strictly from $+\infty$ to $-\infty$, there is one solution. To see on which side of $f_0$ it lies, evaluate $H$ at $f_0$. The equilibrium relations give $n_1f_0/(1-f_0)=n_0$ and $p_1(1-f_0)/f_0=p_0$, so

$$H(f_0)-(p_0-n_0-N_tf_0)=\frac{G}{N_t}\left[\frac{1}{c_pf_0}-\frac{1}{c_n(1-f_0)}\right].$$

If the bracket is positive, $H$ is still too large at $f_0$, and the solution lies at $f>f_0$. That happens when $c_n(1-f_0)>c_pf_0$, and (1) then gives $\tau_p>\tau_n$. The reverse inequality gives $\tau_p<\tau_n$. The lifetimes are equal if and only if

$$c_n(1-f_0)=c_pf_0 ,$$

at any $G>0$ within this model. Physically, for equal small excesses the equilibrium trap must capture the extra electrons and the extra holes equally fast.

**Q.** Then why does the Shockley–Read–Hall formula give me a single lifetime?

**A.** Its rate does not assume equal excesses. Setting $R_n=R_p$ and collecting the terms in $f$ gives

$$f=\frac{c_nn+c_pp_1}{S},\quad 1-f=\frac{c_nn_1+c_pp}{S},\quad S=c_n(n+n_1)+c_p(p+p_1).$$

Insert these in $R_n$. The terms $c_nnn_1$ cancel, leaving

$$U=\frac{N_tc_nc_p(np-n_i^2)}{S}.$$

The single lifetime appears when one sets $\Delta n=\Delta p=\Delta$. At low injection $np-n_i^2\approx(n_0+p_0)\Delta$, and then

$$\tau_{\rm eq}=\frac{(n_0+n_1)/(c_pN_t)+(p_0+p_1)/(c_nN_t)}{n_0+p_0}.$$

**Q.** What replaces it if I keep the trapped charge?

**A.** Write $f=f_0+\Delta f$ and keep first-order terms. The equilibrium terms cancel, so

$$c_nN_t[(1-f_0)\Delta n-(n_0+n_1)\Delta f]=U,$$
$$c_pN_t[f_0\Delta p+(p_0+p_1)\Delta f]=U.$$

Define $a=N_t(1-f_0)$, $b=N_tf_0$, $A=n_0+n_1$ and $B=p_0+p_1$. Substitute $N_t\Delta f=\Delta p-\Delta n$ and divide by $U$:

$$(a+A)\tau_n-A\tau_p=\frac1{c_n},\qquad -B\tau_n+(b+B)\tau_p=\frac1{c_p}.$$

The determinant is $D=(a+A)(b+B)-AB=ab+aB+bA$. The equilibrium relations give $aB=N_tp_0$ and $bA=N_tn_0$, so

$$D=N_t[n_0+p_0+N_tf_0(1-f_0)].$$

Solving the pair of equations,

$$\tau_n=\frac{(b+B)/c_n+A/c_p}{D},\qquad \tau_p=\frac{(a+A)/c_p+B/c_n}{D},$$

$$\tau_p-\tau_n=\frac{a/c_p-b/c_n}{D}. \tag{2}$$

As $N_t\to0$ within the linear regime, both lifetimes grow as $1/N_t$ while their difference stays finite. Their ratio therefore tends to one, and this is where your single lifetime is justified.

**Q.** So I only need far fewer traps than dopants?

**A.** That can be much too weak a condition. Take p-type material with a nearly empty trap: $n_0\ll p_0$, $p_1\ll p_0$, $N_tf_0\ll p_0$, and negligible terms $A/c_p$ and $b/c_n$. Then $D\approx N_tp_0$ and

$$\tau_n\approx\frac1{c_nN_t},\qquad \tau_p-\tau_n\approx\frac1{c_pp_0},\qquad \frac{\tau_p}{\tau_n}\approx1+\frac{N_tc_n}{p_0c_p}.$$

The difference is the time a captured electron waits for a hole. Nearly equal lifetimes need $N_t\ll p_0c_p/c_n$, which is severe when the trap captures electrons much faster than holes.

In the mirror case, n-type material with a nearly full trap, $b\approx N_t$ and $D\approx N_tn_0$. If $a/c_p$ is negligible beside $b/c_n$, (2) gives $\tau_p-\tau_n\approx-1/(c_nn_0)$. Now the electrons have the longer lifetime.

**Q.** Is the effect large for a believable defect?

**A.** Consider interstitial iron in boron-doped silicon at 300 K, with rough parameters, taking $c_n/c_p$ at the high end of published values: $p_0=10^{16}\ \mathrm{cm^{-3}}$, $N_t=10^{13}\ \mathrm{cm^{-3}}$, a level 0.38 eV above the valence band, $c_n=8\times10^{-7}\ \mathrm{cm^3/s}$ and $c_p=10^{-9}\ \mathrm{cm^3/s}$. The equilibrium occupancy is only $f_0=0.00107$, so the p-type estimates apply:

$$\tau_n\approx\frac{1}{(8\times10^{-7})(10^{13})}\ \mathrm{s}=125\ \mathrm{ns},$$
$$\tau_p-\tau_n\approx\frac{1}{(10^{-9})(10^{16})}\ \mathrm{s}=100\ \mathrm{ns}.$$

The full low-injection formulas give 125 ns and 225 ns, a ratio of 1.80, although there is one trap per thousand holes. The density to compare with $N_t$ is $p_0c_p/c_n=1.25\times10^{13}\ \mathrm{cm^{-3}}$, not $p_0$.

At $G=10^{18}\ \mathrm{cm^{-3}\,s^{-1}}$ the full solution has $\Delta n=1.264\times10^{11}$ and $\Delta p=2.263\times10^{11}\ \mathrm{cm^{-3}}$. The missing $0.999\times10^{11}\ \mathrm{cm^{-3}}$ electrons sit on the iron. Both capture rates are $10^{18}\ \mathrm{cm^{-3}\,s^{-1}}$.

The formula $\tau_{\rm eq}$ gives 125 ns. It succeeds for the electrons because $np-n_i^2\approx p_0\Delta n+n_0\Delta p$, and the tiny $n_0$ makes the incorrect $\Delta p$ harmless. Used for the holes, it is 44% below the correct 225 ns.

With $p_0$ and the capture coefficients held fixed, the low-injection ratio is 1.008 at $N_t=10^{11}\ \mathrm{cm^{-3}}$, 1.08 at $10^{12}$, and 8.98 at $10^{14}$. The last trap density is still only 1% of $p_0$.

**Q.** Would stronger light remove the difference?

**A.** Eventually, yes. The trapped excess cannot exceed $N_t$, while the free excesses can keep growing. Once they are far above $N_t$, $n_0$, $p_0$, $n_1$ and $p_1$, $n\approx p$, and the recombination rate gives

$$\tau_n\approx\tau_p\approx\frac{c_n+c_p}{N_tc_nc_p}=\frac1{c_nN_t}+\frac1{c_pN_t}.$$

For the iron example this limit is 100 µs. The approach to it is uneven:

| $G$ (cm⁻³ s⁻¹) | $f$ | $\tau_n$ (ns) | $\tau_p$ (ns) |
|---|---:|---:|---:|
| $10^{18}$ | 0.011 | 126 | 226 |
| $10^{19}$ | 0.101 | 139 | 239 |
| $10^{20}$ | 0.965 | 3553 | 3650 |
| $2\times10^{20}$ | 0.998 | 50200 | 50250 |

With $p\approx p_0$, even completely filled traps capture holes no faster than about $c_pN_tp_0=10^{20}\ \mathrm{cm^{-3}\,s^{-1}}$. Near that rate few empty traps remain for electrons, so $\tau_n$ rises steeply. Going beyond it requires $p$ itself to rise. The last row has not yet reached the 100 µs limit. Real silicon would not reach it either, because Auger recombination, left out here, grows with carrier density. With rough Auger and radiative coefficients, $G=10^{21}\ \mathrm{cm^{-3}\,s^{-1}}$ gives about 52 µs instead of the model's 90 µs. By then the lifetime has already passed its maximum, about 60 µs near $G=4\times10^{20}\ \mathrm{cm^{-3}\,s^{-1}}$, and stronger light shortens it further.

**Q.** If I switch off weak light and watch the holes, will they decay with a 225 ns time constant?

**A.** Only in the first instant. A steady-state lifetime need not be a decay constant. After a small pulse, the linear equations are

$$\frac{d}{dt}\begin{pmatrix}\Delta n\\ \Delta p\end{pmatrix}=-M\begin{pmatrix}\Delta n\\ \Delta p\end{pmatrix},\quad M=\begin{pmatrix}c_n(a+A)&-c_nA\\-c_pB&c_p(b+B)\end{pmatrix}.$$

The eigenvalues are real because the off-diagonal product is positive. They are positive because the trace and the determinant $c_nc_pD$ are positive. In the example their inverses are 125 ns and 100 ns. Neither is 225 ns. At the moment of switch-off $d\Delta p/dt=-G$ and $\Delta p=G\tau_p$, so the instantaneous time constant $-\Delta p/(d\Delta p/dt)$ starts at 225 ns. It has dropped to 145 ns after 300 ns, and the holes fall to $1/e$ in about 180 ns. Late in the decay both free densities follow the 125 ns mode, with $\Delta p/\Delta n$ tending to 4.96. The two modes are close, so this limit is approached slowly: the ratio is 4.0 when $\Delta p$ has fallen to 2% of its start.

The steady-state lifetime appears in the area under the decay. If the pulse creates $g$ pairs per unit volume, integrating from zero to infinity gives

$$\begin{pmatrix}g\\g\end{pmatrix}=M\int_0^\infty\begin{pmatrix}\Delta n\\ \Delta p\end{pmatrix}dt.$$

The earlier linear equations say $M(\tau_n,\tau_p)^T=(1,1)^T$, so the two areas are $g\tau_n$ and $g\tau_p$. Integrating the original nonlinear rate equations after a pulse of $10^8\ \mathrm{cm^{-3}}$ pairs gives 125 ns and 225 ns for the areas divided by $g$.

**Q.** How much of this should I trust for a real wafer?

**A.** The chosen iron density represents heavy contamination, far above that of a clean wafer. The ratio depends strongly on $c_p$: halving it gives 2.60 and doubling it gives 1.40. It depends just as strongly on $c_n$, since only $c_n/c_p$ enters the estimate, and published electron capture cross sections of interstitial iron differ by about a factor of ten. With $c_n/c_p$ near 190 or 50 instead of 800, the ratio at the same densities is only 1.19 or 1.05. At 350 K, with $p_0$ and $c_n$ fixed and an assumed 0.045 eV barrier for hole capture, the ratio is 1.61. Boron is not completely ionised, so its charge is not strictly fixed; including its response lowers $\tau_p$ by under 1%, to 223 ns. Rough Auger and radiative coefficients give 0.002% of $G$ at $10^{18}\ \mathrm{cm^{-3}\,s^{-1}}$, but 3.5% in the last row of the table, where including them would shorten both lifetimes by about 6%.

One condition matters more. The iron must be isolated, for instance after light has split its pairs with boron. The estimated re-pairing time is 34 minutes, and the single level used here does not describe the pairs. 
Uneven light and surface recombination call for care of another kind. They drive currents, so the local $U$ no longer equals the local $G$. Yet in steady state $R_n=R_p$ still holds at every point, and where the material is locally neutral, this fixes $\Delta p$ and $U$ for a given $\Delta n$. In weak light the two lifetimes, defined with the local $U$, therefore keep their values. In stronger light they vary with depth, because $\Delta n$ does.

What fails is replacing $U$ by $G$. That needs nearly uniform generation and a region several diffusion lengths from any surface where carriers recombine. The diffusion length is about 19 µm in weak light, but roughly 300 µm at the generation rate in the last row of the table, more than the thickness of a typical wafer. Once the traps are nearly full, $U$ grows only slowly with $\Delta n$, so a surface is felt farther still, about 400 µm in both of the last two rows. Sunlight in a 180 µm wafer averages roughly $1.4\times10^{19}\ \mathrm{cm^{-3}\,s^{-1}}$ but is absorbed unevenly, so there $\Delta n/G$ can be far from $\tau_n$.

**Q.** Then when I quote a lifetime, I should say which carrier it belongs to.

**A.** Yes, unless the trapped excess is small beside both free excesses. You should also say whether it is a steady-state ratio or a decay time. The equality $R_n=R_p$ settles neither question. The remaining values are in the numerical output.

## Computed results

```
Temperature: 300 K; kT: 0.02585 eV
Nc, Nv: 2.80e+19, 2.60e+19 cm^-3; gap: 1.12 eV
Intrinsic density ni: 1.056e+10 cm^-3
p0: 1.0e+16; n0: 1.114e+04 cm^-3
Trap density: 1.0e+13 cm^-3
Trap level above valence band: 0.38 eV
cn: 8.0e-07; cp: 1.0e-09 cm^3/s
n1: 1.037e+07; p1: 1.075e+13 cm^-3
Equilibrium occupancy f0: 1.073e-03
Sign rule: cn(1-f0)=7.991e-07 cm^3/s
Sign rule: cp*f0=1.073e-12 cm^3/s
Low-injection tau_n: 125.13 ns
Low-injection tau_p: 225.03 ns
Low-injection tau_p/tau_n: 1.798
tau_p-tau_n: 99.89 ns
Dwell estimate 1/(cp p0): 100.00 ns
Formula assuming dn=dp: 125.13 ns
Density p0*cp/cn: 1.250e+13 cm^-3
Main G: 1.0e+18 cm^-3/s
Main Rn, Rp: 1.00000e+18, 1.00000e+18 cm^-3/s
Main dn, dp: 1.2640e+11, 2.2629e+11 cm^-3
Main extra trapped electrons: 9.9890e+10 cm^-3
G(cm^-3/s) dn(cm^-3) dp(cm^-3) f tau_n(ns) tau_p(ns)
1e+17 1.253e+10 2.252e+10 0.0021 125.3 225.2
1e+18 1.264e+11 2.263e+11 0.0111 126.4 226.3
1e+19 1.390e+12 2.389e+12 0.1009 139.0 238.9
1e+20 3.553e+14 3.650e+14 0.9648 3553.5 3649.9
2e+20 1.004e+16 1.005e+16 0.9975 50199.9 50249.8
Low injection: Nt(cm^-3) tau_n(ns) tau_p(ns) ratio
1e+11 12514.69 12614.59 1.0080
1e+12 1251.47 1351.36 1.0798
1e+13 125.15 225.04 1.7982
1e+14 12.51 112.41 8.9819
Pulse areas/pulse: 125.13, 225.03 ns
Two decay times: 125.13, 99.89 ns
Late-decay dp/dn: 4.957
Model high-injection lifetime: 100.13 us
Model high-injection occupancy: 0.99875
Rough one-sun mean G, 180 um: 1.39e+19 cm^-3/s
Auger+radiative/G at main G: 0.0019 %
Auger+radiative/G at largest G: 3.53 %
Boron hole-storage response: 0.87 %
tau_p with boron response: 223.09 ns
Degeneracy correction p0/(sqrt(8)Nv): 1.36e-04
Iron-boron pairing time: 34.1 min
Electron diffusion length: 19.4 um
Lifetime ratio at 350 K: 1.610
Ratio for cp halved, doubled: 2.597, 1.399
```
